# Surface Field and Carrier Pressure in p-Type Silicon with Fermi-Dirac Carriers: verification in Python

```python
# Result under test, for p-type silicon with Fermi-Dirac carriers:
#   eps_s E_s^2/2 = (P_n+P_p)_surface - (P_n+P_p)_bulk + q N_A psi_s
# E_s: field in silicon at the surface; P_n, P_p: electron and hole pressures;
# N_A: ionized acceptor density; psi: potential relative to the neutral bulk;
# mu: bulk Fermi level above the valence edge (eV); kt: thermal energy (eV).
# Lengths, densities and pressures are SI inside; energies are in eV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, gamma, ai_zeros

q, hbar, m0, kB = sc.e, sc.hbar, sc.m_e, sc.k
# Rough typical silicon and oxide parameters
NA = 5e23
T0, GAP = 300.0, 1.12
ML, MT, MH = 0.92, 0.19, 0.80
KSI, KOX = 11.7, 3.9
EA, G_ACC = 0.045, 4.0
PSI_S = 1.10
T_OX, BARRIER, M_OX, BREAKDOWN = 3e-9, 3.1, 0.4, 10.0
ALPHA = 0.5
T_HOT, GAP_HOT = 400.0, 1.10
eps = KSI * sc.epsilon_0
ME = (36 * ML * MT**2) ** (1 / 3)

# Normalized Fermi integrals by quadrature in t = sqrt(energy/kT)
t_nodes = np.arange(0, 9, 0.05)
t_weights = np.full(t_nodes.size, 0.05)
t_weights[0] = 0.025


def fermi(j, eta):
    occupation = expit(np.asarray(eta, float)[..., None] - t_nodes**2)
    return 2 * occupation @ (t_weights * t_nodes**(2 * j + 1)) / gamma(j + 1)


class Silicon:
    def __init__(self, temperature, gap, g_acc):
        self.kt = kB * temperature / q
        self.gap, self.g = gap, g_acc
        unit = 2 * (m0 * kB * temperature / (2 * np.pi * hbar**2)) ** 1.5
        self.nc, self.nv = unit * ME**1.5, unit * MH**1.5
        self.mu = 0.0
        self.mu = brentq(lambda m: self.neg_charge(m), 0, gap / 2)

    def etas(self, psi):
        level = self.mu + psi
        return (level - self.gap) / self.kt, -level / self.kt

    def densities(self, psi):
        en, ep = self.etas(psi)
        return self.nc * fermi(0.5, en), self.nv * fermi(0.5, ep)

    def neg_charge(self, psi):
        n, p = self.densities(psi)
        ionized = NA / (1 + self.g * np.exp((EA - self.mu - psi) / self.kt))
        return n - p + ionized

    def pressures(self, psi):
        en, ep = self.etas(psi)
        scale = q * self.kt
        return (scale * self.nc * fermi(1.5, en),
                scale * self.nv * fermi(1.5, ep))

    def acceptor_term(self, psi):
        if self.g == 0:
            return q * NA * psi
        a = self.g * np.exp((EA - self.mu) / self.kt)
        return NA * q * self.kt * np.log((np.exp(psi / self.kt) + a) / (1 + a))

    def stress(self, psi):
        return (sum(self.pressures(psi)) - sum(self.pressures(0.0))
                + self.acceptor_term(psi))

    def field(self, psi):
        return np.sign(psi) * np.sqrt(2 * self.stress(psi) / eps)


si = Silicon(T0, GAP, 0.0)
kt = si.kt
eta_s = float(si.etas(PSI_S)[0])
n_s, p_s = map(float, si.densities(PSI_S))
pn_s, pp_s = map(float, si.pressures(PSI_S))
pn_b, pp_b = map(float, si.pressures(0.0))

# Test: momentum flux and density of anisotropic valleys, summed in k space
flux_error = 0.0
for masses in ((ML, MT, MT), (MT, ML, MT), (MT, MT, ML)):
    axes = [np.linspace(-1, 1, 67) * 6.6 * np.sqrt(2 * m * m0 * q * kt) / hbar
            for m in masses]
    kx, ky, kz = np.meshgrid(*axes, indexing="ij", sparse=True)
    energy = hbar**2 / (2 * m0 * q) * (kx**2 / masses[0] + ky**2 / masses[1]
                                     + kz**2 / masses[2])
    occ = expit(eta_s - energy / kt)
    cell = np.prod([a[1] - a[0] for a in axes]) / (2 * np.pi) ** 3
    pair_density = 4 * cell * occ.sum()
    pair_flux = 4 * cell * (occ * hbar**2 * kz**2 / (masses[2] * m0)).sum()
    assert abs(3 * pair_density / n_s - 1) < 1e-7
    flux_error = max(flux_error, abs(3 * pair_flux / pn_s - 1))
assert flux_error < 1e-7

# Test: derivatives of the pressures with respect to potential
step = 1e-4
for psi in (0.0, 0.5, PSI_S):
    up, down = si.pressures(psi + step), si.pressures(psi - step)
    n, p = si.densities(psi)
    assert abs((up[0] - down[0]) / (2 * step * q * n) - 1) < 1e-5
    assert abs((up[1] - down[1]) / (2 * step * q * p) + 1) < 1e-5


# Nonlinear Poisson equation solved directly on a grid refined at the surface
def solve_poisson(psi_s):
    z0, depth = 2e-9, 250e-9
    z = z0 * np.expm1(np.linspace(0, np.log1p(depth / z0), 1501))
    h = np.diff(z)
    inv, cell = 1 / h, 0.5 * (h[1:] + h[:-1])
    width = np.sqrt(2 * eps * abs(psi_s) / (q * NA))
    psi = psi_s * np.clip(1 - z / width, 0, None) ** 2
    for _ in range(300):
        inner = psi[1:-1]
        en, ep = si.etas(inner)
        slope = (si.nc * fermi(-0.5, en) + si.nv * fermi(-0.5, ep)) / kt
        residual = (np.diff(np.diff(psi) * inv)
                    - cell * q * si.neg_charge(inner) / eps)
        band = np.zeros((3, inner.size))
        band[0, 1:] = band[2, :-1] = inv[1:-1]
        band[1] = -(inv[1:] + inv[:-1]) - cell * q * slope / eps
        change = solve_banded((1, 1), band, -residual)
        psi[1:-1] += np.clip(change, -0.05, 0.05)
        if np.max(np.abs(change)) < 1e-9:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    surface = ((psi[0] - psi[1]) / h[0]
               + 0.5 * h[0] * q * float(si.neg_charge(psi_s)) / eps)
    return z, psi, surface


# Test: balance at the surface and at every depth, in three regimes
comparison = []
for psi_s in (PSI_S, 0.50, -0.15):
    z, psi, e_direct = solve_poisson(psi_s)
    e_formula = float(si.field(psi_s))
    assert abs(e_direct / e_formula - 1) < 5e-4
    local = 0.5 * eps * np.gradient(psi, z, edge_order=2) ** 2
    worst = np.max(np.abs(local - si.stress(psi))) / float(si.stress(psi_s))
    assert worst < 2e-3  # second-order differences on a finite grid
    comparison.append((psi_s, e_formula, e_direct, worst))
    if psi_s == PSI_S:
        z_inv, psi_inv = z.copy(), psi.copy()
e_s = comparison[0][1]

# Test: partial ionization formula against quadrature of the charge
partial = Silicon(T0, GAP, G_ACC)
work = quad(lambda v: q * float(partial.neg_charge(v)), 0, PSI_S,
            epsabs=0, epsrel=1e-9, limit=200)[0]
assert abs(work / float(partial.stress(PSI_S)) - 1) < 1e-6
e_partial = float(partial.field(PSI_S))
ion_bulk = 1 / (1 + G_ACC * np.exp((EA - partial.mu) / kt))

# Boltzmann statistics throughout, with its own neutral bulk
mu_b = kt * np.log(si.nv / NA)
n_boltz = si.nc * np.exp((mu_b + PSI_S - GAP) / kt)
p_boltz = NA * np.exp(-PSI_S / kt)
e_boltz = np.sqrt(2 * q * (kt * (n_boltz + p_boltz - NA) + NA * PSI_S) / eps)

# Non-parabolic conduction band: E(1 + ALPHA E) replaces E in the state count
integral = quad(lambda x: (x * (1 + ALPHA * kt * x)) ** 1.5
                * expit(eta_s - x), 0, 60, limit=200)[0]
pn_nonpar = q * kt * si.nc * integral / gamma(2.5)
e_nonpar = np.sqrt(2 * (float(si.stress(PSI_S)) + pn_nonpar - pn_s) / eps)
e_hot = float(Silicon(T_HOT, GAP_HOT, 0.0).field(PSI_S))
exchange = q / (4 * np.pi * eps) * (3 * n_s / 6 / np.pi) ** (1 / 3)

# Confinement: self-consistent subbands with a hard wall at the oxide
zq = np.linspace(0, 20e-9, 601)
dz = zq[1]


def subbands(potential, mass):
    hop = hbar**2 / (2 * mass * m0 * dz**2 * q)
    inside = potential[1:-1]
    levels, vec = eigh_tridiagonal(inside + 2 * hop,
                                   np.full(inside.size - 1, -hop),
                                   select="i", select_range=(0, 11))
    return levels, vec**2 / dz


for mass in (ML, MT):  # test of the solver on a uniform field
    airy = -ai_zeros(1)[0][0] * (hbar**2 * 1e16 / (2 * mass * m0 * q)) ** (1 / 3)
    assert abs(subbands(1e8 * zq, mass)[0][0] / airy - 1) < 1e-3

n_profile = si.densities(psi_inv)[0]
sheet = trapezoid(n_profile, z_inv)
centroid_cl = trapezoid(n_profile * z_inv, z_inv) / sheet
density = np.interp(zq, z_inv, n_profile)
valleys = ((2, ML, MT), (4, MT, np.sqrt(ML * MT)))
mu_old = 0.0
for _ in range(200):
    enclosed = cumulative_trapezoid(density + NA, zq, initial=0)
    well = cumulative_trapezoid(e_s - q * enclosed / eps, zq, initial=0)
    sets = [(deg * md * m0 * q * kt / (np.pi * hbar**2), *subbands(well, mz))
            for deg, mz, md in valleys]

    def filling(m):
        return [c * np.logaddexp(0, (m - lev) / kt) for c, lev, _ in sets]

    mu_q = brentq(lambda m: sum(f.sum() for f in filling(m)) / sheet - 1, -1, 2)
    new = np.zeros_like(density)
    for f, (_, _, prob) in zip(filling(mu_q), sets):
        new[1:-1] += prob @ f
    gap_density = np.max(np.abs(new - density)) / np.max(new)
    if abs(mu_q - mu_old) < 1e-7 and gap_density < 1e-5:
        break
    mu_old = mu_q
    density = 0.8 * density + 0.2 * new
else:
    raise AssertionError("subband iteration did not converge")
centroid_q = trapezoid(new * zq, zq) / sheet
extra_psi = mu_q - eta_s * kt

# Oxide: field from continuity of displacement, and WKB transmission
e_ox = KSI / KOX * e_s
assert e_ox * T_OX < BARRIER
wkb = quad(lambda x: np.sqrt(2 * M_OX * m0 * q * (BARRIER - e_ox * x * 1e-9))
           / hbar * 1e-9, 0, T_OX * 1e9)[0]
transmission = np.exp(-2 * wkb)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


MV = 1e-8
print("INPUTS (rough typical values)")
show("acceptor density", NA * 1e-6, "cm^-3")
print(f"temperature {T0:g} K, gap {GAP} eV, surface potential {PSI_S:.2f} V")
print(f"masses/m0: long. {ML}, transv. {MT}, hole DOS {MH}")
print(f"relative permittivity: Si {KSI}, SiO2 {KOX}")
print(f"oxide {T_OX*1e9:g} nm, barrier {BARRIER} eV, tunnel mass {M_OX} m0")
print(f"acceptor level {EA} eV, degeneracy {G_ACC:g}; alpha {ALPHA} /eV")
print("WORKED EXAMPLE")
show("thermal energy kT", kt, "eV", ".5f")
show("electron DOS mass/m0", ME)
show("Nc", si.nc * 1e-6, "cm^-3")
show("Nv", si.nv * 1e-6, "cm^-3")
show("bulk Fermi level above valence edge", si.mu, "eV", ".5f")
show("surface eta_n", eta_s)
show("surface electron density", n_s * 1e-6, "cm^-3")
show("surface hole density", p_s * 1e-6, "cm^-3")
show("electron pressure, surface", pn_s * 1e-6, "MPa", ".5f")
show("hole pressure, surface", pp_s * 1e-6, "MPa", ".2e")
show("electron pressure, bulk", pn_b * 1e-6, "MPa", ".2e")
show("hole pressure, bulk", pp_b * 1e-6, "MPa", ".5f")
show("q NA psi_s", q * NA * PSI_S * 1e-6, "MPa", ".5f")
show("sum = eps_s E_s^2/2", float(si.stress(PSI_S)) * 1e-6, "MPa", ".5f")
show("surface field", e_s * MV, "MV/cm")
show("silicon charge magnitude", eps * e_s * 100, "uC/cm2")
show("P_n/(n kT) at surface", pn_s / (n_s * q * kt))
show("Boltzmann surface density", n_boltz * 1e-6, "cm^-3")
show("Boltzmann surface field", e_boltz * MV, "MV/cm")
show("Boltzmann field error", 100 * (e_boltz / e_s - 1), "%", ".1f")
print("CHECKS: psi_s (V), formula and Poisson field (MV/cm), depth error")
for v, ef, ed, w in comparison:
    print(f"  {v:+.2f}  {ef*MV:+.5f}  {ed*MV:+.5f}  {w:.1e}")
show("largest momentum-flux relative error", flux_error, "", ".1e")
print("NEGLECTED EFFECTS")
show("inversion sheet density", sheet * 1e-4, "cm^-2")
show("classical mean depth", centroid_cl * 1e9, "nm", ".3f")
show("subband mean depth", centroid_q * 1e9, "nm", ".3f")
show("lowest subband above surface band edge", sets[0][1][0], "eV", ".3f")
show("extra psi_s for same inversion charge", extra_psi, "V", ".3f")
show("bulk ionized fraction, isolated acceptors", ion_bulk, "", ".3f")
show("field with partial ionization", e_partial * MV, "MV/cm")
show("field with non-parabolic band", e_nonpar * MV, "MV/cm")
show("exchange shift, T=0 isotropic estimate", exchange, "eV", ".3f")
print(f"field at {T_HOT:g} K, gap {GAP_HOT:.2f} eV: {e_hot*MV:.4g} MV/cm")
show("oxide field, no interface charge", e_ox * MV, "MV/cm")
show("oxide field / rough 10 MV/cm breakdown", e_ox * MV / BREAKDOWN, "", ".2f")
show("oxide voltage", e_ox * T_OX, "V", ".3f")
show("WKB oxide transmission", transmission, "", ".1e")
print("OK")
```

Output:

```
INPUTS (rough typical values)
acceptor density: 5e+17 cm^-3
temperature 300 K, gap 1.12 eV, surface potential 1.10 V
masses/m0: long. 0.92, transv. 0.19, hole DOS 0.8
relative permittivity: Si 11.7, SiO2 3.9
oxide 3 nm, barrier 3.1 eV, tunnel mass 0.4 m0
acceptor level 0.045 eV, degeneracy 4; alpha 0.5 /eV
WORKED EXAMPLE
thermal energy kT: 0.02585 eV
electron DOS mass/m0: 1.061
Nc: 2.744e+19 cm^-3
Nv: 1.796e+19 cm^-3
bulk Fermi level above valence edge: 0.09232 eV
surface eta_n: 2.798
surface electron density: 1.13e+20 cm^-3
surface hole density: 0.1675 cm^-3
electron pressure, surface: 0.78621 MPa
hole pressure, surface: 6.94e-22 MPa
electron pressure, bulk: 6.19e-19 MPa
hole pressure, bulk: 0.00208 MPa
q NA psi_s: 0.08812 MPa
sum = eps_s E_s^2/2: 0.87225 MPa
surface field: 1.298 MV/cm
silicon charge magnitude: 1.344 uC/cm2
P_n/(n kT) at surface: 1.679
Boltzmann surface density: 4.546e+20 cm^-3
Boltzmann surface field: 1.95 MV/cm
Boltzmann field error: 50.2 %
CHECKS: psi_s (V), formula and Poisson field (MV/cm), depth error
  +1.10  +1.29768  +1.29771  8.5e-05
  +0.50  +0.27076  +0.27076  1.3e-06
  -0.15  -0.81870  -0.81871  4.7e-05
largest momentum-flux relative error: 1.9e-12
NEGLECTED EFFECTS
inversion sheet density: 5.819e+12 cm^-2
classical mean depth: 0.570 nm
subband mean depth: 1.549 nm
lowest subband above surface band edge: 0.187 eV
extra psi_s for same inversion charge: 0.133 V
bulk ionized fraction, isolated acceptors: 0.693
field with partial ionization: 1.43 MV/cm
field with non-parabolic band: 1.337 MV/cm
exchange shift, T=0 isotropic estimate: 0.032 eV
field at 400 K, gap 1.10 eV: 2.481 MV/cm
oxide field, no interface charge: 3.893 MV/cm
oxide field / rough 10 MV/cm breakdown: 0.39
oxide voltage: 1.168 V
WKB oxide transmission: 4.3e-14
OK
```
